# Why correlation grows linearly in four-electron ions but saturates in two-electron ions

**Q:** I compare ions with the same number of electrons and increasing nuclear charge $Z$. The computed correlation energy levels off for two electrons but keeps growing for four. The electrons are squeezed together in both cases. Why do the series differ?

**A:** Squeezing raises the repulsion, but it also raises the energy needed to rearrange the electrons. We need to know which wins.

Take a fixed point nucleus and no relativity, and use atomic units. The correlation energy is $E_c=E_{\rm exact}-E_{\rm RHF}$, where RHF is the spherical closed-shell Hartree-Fock energy of $1s^2$ or $1s^22s^2$. Set $\mathbf r=\boldsymbol\rho/Z$. Kinetic energy then gains a factor $Z^2$, the attraction $-Z/r$ becomes $-Z^2/\rho$, and the repulsion $1/r_{ij}$ becomes $Z/\rho_{ij}$. Hence

$$H=Z^2\left(h_0+\frac1Z V\right),\qquad V=\sum_{i<j}\frac1{\rho_{ij}},$$

where $h_0$ describes independent electrons around a unit charge. At large $Z$ the repulsion is a weak perturbation, and

$$E=Z^2\varepsilon_0+Z\varepsilon_1+\varepsilon_2+O(1/Z).$$

In unscaled energies, couplings grow as $Z$, while gaps between different levels of $h_0$ grow as $Z^2$.

**Q:** What does that give for two electrons?

**A:** The state $1s^2$ is the nondegenerate ground state of $h_0$. Both the exact and the RHF energy start with $\varepsilon_0=-1$ and $\varepsilon_1=\langle 1s^2|V|1s^2\rangle=5/8$, so they can differ first at $\varepsilon_2$.

Write $(pq|rs)$ for the repulsion between the density $pq$ of one electron and $rs$ of the other. Let $a,b$ run over excited hydrogenic orbitals, continuum included, with energies $e_a,e_b$. Second-order perturbation theory over the products $a(1)b(2)$, $a(1)1s(2)$ and $1s(1)a(2)$ gives

$$\varepsilon_2=-2\sum_a\frac{g_a^2}{e_a-e_{1s}}-\sum_{ab}\frac{(a1s|b1s)^2}{e_a+e_b-2e_{1s}},\qquad g_a=(a1s|1s1s).$$

RHF contains the first sum. To see this, relax the orbital to $1s+\sum_a t_a a$, normalized, with $t_a$ of order $1/Z$. The scaled energy changes by

$$2\sum_a t_a^2(e_a-e_{1s})+\frac4Z\sum_a t_ag_a$$

through second order. Setting its derivative to zero gives $t_a=-g_a/[Z(e_a-e_{1s})]$. Inserting this, the two terms contribute $+2$ and $-4$ times $g_a^2/[Z^2(e_a-e_{1s})]$, which add to $-2$ times it. The factor $Z^2$ in $H$ turns this into the first sum. Single excitations therefore cancel in $E_c$:

$$E_c\to-\sum_{ab}\frac{(a1s|b1s)^2}{e_a+e_b-2e_{1s}}.$$

This is finite. Each denominator is at least $2(-\tfrac18+\tfrac12)=\tfrac34$, and by completeness the summed numerators cannot exceed $\langle1s^2|1/\rho_{12}^2|1s^2\rangle$, which converges because $1/\rho^2$ is integrable in three dimensions. In unscaled terms, each contribution is coupling squared over gap, $Z^2/Z^2$.

**Q:** Then what is special about two more electrons?

**A:** In a bare Coulomb field, $2s$ and $2p$ have the same energy. The lowest level of $h_0$ for four electrons, $\varepsilon_0=2(-\tfrac12)+2(-\tfrac18)=-\tfrac54$, contains $1s^22s^2$, $1s^22s2p$ and $1s^22p^2$. The perturbation must be diagonalized within this level before any expansion in inverse gaps.

$V$ conserves parity, total orbital angular momentum and spin. The odd configuration $2s2p$ cannot mix with $2s^2$. Of the $2p^2$ states, the one with the symmetry of $2s^2$, $^1S$, has the spatial part

$$|2p^2\rangle=\frac1{\sqrt3}\sum_{i=x,y,z}2p_i(1)\,2p_i(2).$$

We are left with a $2\times2$ matrix: diagonal elements $V_{ss}$ and $V_{pp}$, and coupling $K$.

**Q:** Can you derive these elements?

**A:** Expand the repulsion as $1/\rho_{12}=\sum_k(\rho_<^k/\rho_>^{k+1})P_k(\cos\gamma)$, where $\gamma$ is the angle between the two position vectors. Let $P_a(\rho)$ be $\rho$ times the radial function of orbital $a$. The radial integral of $\rho_<^k/\rho_>^{k+1}$ is called $F^k(a,b)$ for the densities $P_a^2$ and $P_b^2$, and $G^k(a,b)$ when both densities are $P_aP_b$.

*Coupling.* The angular part of $2s\,2p_i$ is $\sqrt3\,n_i/4\pi$, where $n_i$ is a component of the unit vector. This selects $k=1$, with $P_1=\sum_l n_l(1)n_l(2)$. Each electron contributes $\sqrt3$ times the spherical average of $n_in_l$, or $\delta_{il}/\sqrt3$. Thus $(2s2p_i|2s2p_i)=G^1(2s,2p)/3$, and the three components give

$$K=\frac1{\sqrt3}\cdot3\cdot\frac{G^1(2s,2p)}3=\frac{G^1(2s,2p)}{\sqrt3}.$$

*Repulsion within $2p^2$.* The angular factors sum to $\tfrac13\cdot9\cos^2\gamma=3\cos^2\gamma$, to be averaged over both spheres. Since $\cos^2\gamma=\tfrac13+\tfrac23P_2$ and $P_2^2$ averages to $\tfrac15$, the result is

$$3\left(\tfrac13F^0+\tfrac23\cdot\tfrac15F^2\right)=F^0(2p,2p)+\tfrac25F^2(2p,2p).$$

*Interaction with the core.* Each outer electron is repelled by two $1s$ electrons and has exchange with the one of equal spin. This gives $2F^0(1s,2s)-G^0(1s,2s)$ for $2s$. For $2p$ it gives $2F^0(1s,2p)-\tfrac13G^1(1s,2p)$, with the same angular factor $\tfrac13$ as above. For two outer electrons we double these:

$$V_{ss}=F^0(1s,1s)+4F^0(1s,2s)-2G^0(1s,2s)+F^0(2s,2s),$$

$$V_{pp}=F^0(1s,1s)+4F^0(1s,2p)-\tfrac23G^1(1s,2p)+F^0(2p,2p)+\tfrac25F^2(2p,2p).$$

The core does not add to $K$: its interaction with the outer electrons changes one outer orbital at a time, whereas $2s^2\to2p^2$ changes two.

**Q:** And the radial integrals?

**A:** They use

$$P_{1s}=2\rho e^{-\rho},\quad P_{2s}=\frac{\rho(1-\rho/2)e^{-\rho/2}}{\sqrt2},\quad P_{2p}=\frac{\rho^2e^{-\rho/2}}{2\sqrt6}.$$

For the coupling, $P_{2s}P_{2p}=(\rho^3-\rho^4/2)e^{-\rho}/(4\sqrt3)$. Let $s$ be the smaller radius. The outer integral is

$$\int_s^\infty\left(\rho-\tfrac12\rho^2\right)e^{-\rho}d\rho=\left[s+1-\tfrac12(s^2+2s+2)\right]e^{-s}=-\tfrac12s^2e^{-s}.$$

Either electron can be the inner one, which gives a factor 2. With the prefactor $1/48$,

$$G^1(2s,2p)=\frac1{24}\int_0^\infty\left(-\tfrac12s^6+\tfrac14s^7\right)e^{-2s}ds=\frac1{24}\left(-\frac{6!}{2\cdot2^7}+\frac{7!}{4\cdot2^8}\right)=\frac{45}{512}.$$

The others follow from the same nested integration of polynomials times exponentials:

- $F^0(1s,1s)=5/8$, $F^0(1s,2s)=17/81$, $G^0(1s,2s)=16/729$
- $F^0(1s,2p)=59/243$, $G^1(1s,2p)=112/2187$, $F^0(2s,2s)=77/512$
- $F^0(2p,2p)=93/512$, $F^2(2p,2p)=45/512$

In atomic units, $V_{ss}=1.5710$, $V_{pp}=1.7788$ and $K=0.05074$. The splitting is $D=V_{pp}-V_{ss}=0.20785$.

**Q:** How does this become a correlation energy?

**A:** Write the eigenvalue as $V_{ss}+y$. The determinant condition is $(-y)(D-y)-K^2=0$, or $y^2-Dy-K^2=0$. The lower root is

$$a=\frac D2-\sqrt{\frac{D^2}4+K^2}=0.10392-0.11565=-0.01173\ \text{hartree}=-0.319\ \text{eV}.$$

The exact energy therefore has $\varepsilon_1=V_{ss}+a$. RHF has $\varepsilon_1=V_{ss}$: its orbitals are restricted to $s$ type, where $2s$ has no degenerate partner, and relaxing them by order $1/Z$ changes the scaled energy at order $1/Z^2$, as for two electrons. Subtracting,

$$E_c=aZ+b+O(1/Z),\qquad a<0.$$

The gap between the two configurations is $DZ$, not a multiple of $Z^2$. Coupling squared over gap is then $Z^2/Z=Z$. That estimate, $-K^2/D=-0.0124$ hartree, is about 6% larger in magnitude than $a$, because $K$ is small but not negligible beside $D$.

**Q:** Does the mixing itself grow with $Z$?

**A:** No, it tends to a constant. The first row of the eigenvalue equation, $V_{ss}c_s+Kc_p=(V_{ss}+a)c_s$, gives $c_p/c_s=a/K$. The limiting weight of $2s^2$ is $1/(1+a^2/K^2)=0.949$. The admixture stays near 5% while the energy scale on which it acts grows as $Z$. This is static correlation: it survives when the repulsion becomes weak compared with the nuclear attraction.

Including both configurations in the reference removes the linear term. The variational energy of the two-configuration state built from hydrogenic orbitals is $Z^2\varepsilon_0+Z\varepsilon_1$ with the exact $\varepsilon_1$, so what remains is bounded as $Z\to\infty$.

**Q:** Can you show this with actual energies?

**A:** For $Z=10$, the gap is $DZ=56.558$ eV and the coupling is $KZ=13.808$ eV. Thus

$$aZ=28.279-\sqrt{28.279^2+13.808^2}=28.279-31.470=-3.191\ \text{eV}.$$

Full configuration interaction (CI), in finite spaces of $s$ and $p$ orbitals, gives these correlation energies in eV. The digits belong to these spaces: at large $Z$ the two-electron column misses about 0.16 eV and the four-electron column about 1.1 eV of the $Z$-independent part, so read the trends with $Z$, not the absolute values.

| $Z$ | two electrons | four electrons | four, no $2p$ |
|---:|---:|---:|---:|
| 10 | −1.099 | −4.128 | −0.948 |
| 50 | −1.108 | −16.824 | −0.957 |
| 100 | −1.109 | −32.774 | −0.960 |

The two-electron values approach the double-excitation sum, −1.110 eV in the same kind of space. A fit of $aZ+b+c/Z$ to the four-electron energies at $Z=25$, 50 and 100 gives $a=-0.319$ eV, in agreement with the matrix.

The last column tests the cause. The hydrogenic $2p$ orbitals were removed from the CI, while the other $p$ functions, made orthogonal to them, were kept. The linear growth disappears: between $Z=50$ and 100 the slope is about −0.00006 eV per unit of $Z$. The numerical check also compares the $2\times2$ result with a determinant matrix built from independently computed repulsion integrals.

**Q:** May I use the straight line down to neutral beryllium?

**A:** Not on the strength of this argument, which concerns large $Z$. At $Z=4$ the linear term is −1.276 eV. With the converged constant $b\approx-1.95$ eV the line $aZ+b$ gives about −3.2 eV, whereas coupled-cluster CCSD(T) in a larger basis of $s$, $p$, $d$ and $f$ functions gives about −2.5 eV (the compact CI space gives −2.237 eV), so the terms in $1/Z$ matter. The mean slope between $Z=4$ and 10 is −0.315 eV, close to $a$, but this belongs to the compact orbital space used here. That space lacks $d$ and higher functions and is incomplete in $s$ and $p$, so neither this slope nor the fitted constant $b=-0.86$ eV is a converged value. Second-order perturbation theory from the two-configuration state gives $b=-1.63$ eV in a large $s,p$ space and about −1.95 eV once higher angular momenta are included. The two-electron limit also lacks $d$ and higher functions, which move it from −1.11 eV to about −1.27 eV. The coefficient $a$ is safer, because it needs the $1s$, $2s$ and $2p$ orbitals alone.

**Q:** Are there limits at the other end?

**A:** Yes. The entries at $Z=50$ and 100 probe the nonrelativistic limit; they do not predict real ions. Relativity grows in importance with $Z$ and changes the level structure on which the argument rests. The value of $a$ also refers to a single-determinant reference; mixing $2p$ into the outer orbitals, separately for each spin, does not lower $\varepsilon_1$ below $V_{ss}$ and leaves $a$ unchanged. Measured instead from the two-configuration reference described above, the correlation energy would have no linear term, although the exact energy would be the same.

## Numbers as computed

```
Slater integrals for unit charge (hartree, times Z for an ion):
  F0(1s,1s) = 5/8 = 0.625000
  F0(1s,2s) = 17/81 = 0.209877
  G0(1s,2s) = 16/729 = 0.021948
  F0(1s,2p) = 59/243 = 0.242798
  G1(1s,2p) = 112/2187 = 0.051212
  F0(2s,2s) = 77/512 = 0.150391
  F0(2p,2p) = 93/512 = 0.181641
  F2(2p,2p) = 45/512 = 0.087891
  G1(2s,2p) = 45/512 = 0.087891
V_ss = 1.571001 hartree, V_pp = 1.778849 hartree
D = 0.207848 hartree, K = 0.050744 hartree
a from 2x2 matrix = -0.011727 hartree = -0.3191 eV
limiting weight of 2s2 = 0.9493 (no unit)
lowest root of determinant matrix of V = 1.559256 hartree
V_ss + a = 1.559274 hartree
V_ss extracted from RHF energies = 1.57153 hartree
2s-2p basis splitting, unit charge = 5.6e-07 eV
Z=4: first-order gap D*Z = 22.623 eV, coupling K*Z = 5.523 eV, a*Z = -1.276 eV
Z=10: first-order gap D*Z = 56.558 eV, coupling K*Z = 13.808 eV, a*Z = -3.191 eV
Four electrons, full CI in compact s,p space:
  Z=4: E_c = -2.237 eV, RHF weight = 0.9099
  Z=10: E_c = -4.128 eV, RHF weight = 0.9453
  Z=25: E_c = -8.857 eV, RHF weight = 0.9499
  Z=50: E_c = -16.824 eV, RHF weight = 0.9499
  Z=100: E_c = -32.774 eV, RHF weight = 0.9496
a from full CI at Z=25,50,100 = -0.3191 eV
b from full CI, this space = -0.857 eV
c from full CI, this space = -0.55 eV
mean slope from Z=4 to Z=10 = -0.3152 eV per unit Z
Four electrons, hydrogenic 2p removed from the CI:
  Z=10: E_c = -0.948 eV
  Z=50: E_c = -0.957 eV
  Z=100: E_c = -0.960 eV
slope without 2p, Z=50 to 100 = -0.000058 eV per unit Z
Two electrons, full CI in larger s,p space:
  Z=2: E_c = -1.0563 eV
  Z=10: E_c = -1.0991 eV
  Z=50: E_c = -1.1077 eV
  Z=100: E_c = -1.1088 eV
double-excitation sum, Z to infinity = -1.1099 eV
```
